# Where the cyclotron and optical phonon energies of GaAs meet

## Problem

A conduction electron in GaAs moves in a uniform magnetic field $B$. Take an isotropic parabolic band of mass $m=0.067\,m_e$ and a longitudinal optical (LO) phonon energy $E_{\rm LO}=36$ meV. The electron charge is $-e$, with $e>0$.

(a) Derive the spacing of adjacent Landau levels at fixed spin and fixed momentum along the field.

(b) Show that this spacing equals the phonon energy near 21 tesla.

(c) The real band is not quite parabolic. Estimate how far this moves the crossing, using a two-band model with gap $E_g=1.50$ eV.

(d) The electron also couples to the phonon. Estimate how far the lower mixed state lies below the crossing. The high-frequency and static dielectric constants are $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$.

(e) Decide whether scattering, temperature or band filling would hide these shifts at 77 K, for a mobility of $10^5$ cm²/Vs and an electron density of $10^{15}$ cm⁻³.

## Solution

### (a) The level spacing

Let the field point along $z$ and choose $\mathbf A=(0,Bx,0)$, whose curl is $(0,0,B)$. For charge $-e$ the Hamiltonian is

$$H=\frac{(\mathbf p+e\mathbf A)^2}{2m}=\frac{p_x^2}{2m}+\frac{(p_y+eBx)^2}{2m}+\frac{p_z^2}{2m}.$$

For a constant $g$-factor, spin adds the same energy to every Landau level of given spin, so it cancels from the spacing. In real GaAs the $g$-factor depends on energy through spin-orbit coupling, and near 21 T the spacings for the two spins differ by roughly 0.1 to 0.2 meV; this is neglected throughout. Neither $y$ nor $z$ appears in $H$, so $p_y$ and $p_z$ are conserved. Set $p_y=\hbar k$ and take the factor $eB$ out of the second square:

$$\frac{(\hbar k+eBx)^2}{2m}=\frac{e^2B^2}{2m}\left(x+\frac{\hbar k}{eB}\right)^2=\frac12 m\omega_c^2(x-x_0)^2,$$

$$\omega_c=\frac{eB}{m},\qquad x_0=-\frac{\hbar k}{eB}.$$

This is a harmonic oscillator centred at $x_0$. Changing $k$ moves the centre but not the energy. Apart from $p_z^2/2m$, the levels are $E_n=(n+\tfrac12)\hbar\omega_c$ with $n=0,1,2,\dots$, and therefore

$$E_{n+1}-E_n=\hbar\omega_c=\frac{\hbar eB}{m}.$$

### (b) The crossing field

Dividing the spacing in joules by $e$ gives it in electronvolts. Per tesla it is

$$\frac{\hbar}{m}=\frac{1.0546\times10^{-34}}{0.067\times9.109\times10^{-31}}=1.728\times10^{-3},$$

that is, 1.728 meV/T. Setting $\hbar eB/m=E_{\rm LO}$ gives

$$B^*=\frac{mE_{\rm LO}}{\hbar e}=\frac{36\ \text{meV}}{1.728\ \text{meV/T}}=20.8\ \text{T}.$$

This is the required crossing near 21 T. At 20 T the cyclotron energy is 34.56 meV, below the phonon energy; at 21 T it is 36.29 meV, just above it.

The crossing field is proportional to both $m$ and $E_{\rm LO}$. At fixed mass, a change of 1 meV in the phonon energy moves it by 0.58 T, so the inputs do not justify a finer statement than "near 21 T".

### (c) A band that is not parabolic

Let $\boldsymbol\pi=\mathbf p+e\mathbf A$, set $p_z=0$, and measure energy from the conduction band edge. In a simple two-band model, a conduction amplitude $\varphi$ couples to two valence amplitudes $\chi_x,\chi_y$ at energy $-E_g$:

$$E\varphi=c(\pi_x\chi_x+\pi_y\chi_y),\qquad (E+E_g)\chi_i=c\,\pi_i\varphi .$$

Multiply the first equation by $E+E_g$ and insert the second:

$$E(E+E_g)\varphi=c^2(\pi_x^2+\pi_y^2)\varphi .$$

For $E\ll E_g$ the left side is $EE_g\varphi$. The parabolic band is then recovered if $c^2=E_g/2m$. Part (a) gives the eigenvalues of $(\pi_x^2+\pi_y^2)/2m$ as $(n+\tfrac12)\hbar\omega_c$, so

$$E_n\left(1+\frac{E_n}{E_g}\right)=\left(n+\tfrac12\right)\hbar\omega_c .$$

The conduction band root of this quadratic is

$$E_n=\frac{E_g}{2}\left[\sqrt{1+\frac{4(n+\frac12)\hbar\omega_c}{E_g}}-1\right]\approx\left(n+\tfrac12\right)\hbar\omega_c-\frac{(n+\frac12)^2(\hbar\omega_c)^2}{E_g}.$$

Since $(\tfrac32)^2-(\tfrac12)^2=2$, the first spacing is, to this order,

$$E_1-E_0\approx\hbar\omega_c\left(1-\frac{2\hbar\omega_c}{E_g}\right).$$

Here $\omega_c=eB/m$ still contains the band-edge mass. At the parabolic crossing the expansion gives $36(1-72/1500)=34.3$ meV, and the full square roots give 34.4 meV. The spacing has fallen short of the phonon energy, so a higher field is needed.

Solving $E_1-E_0=36$ meV with the square roots gives $B=21.85$ T. To confirm this, note that $\hbar\omega_c=1.7279\times21.85=37.75$ meV there, and

$$750\left(\sqrt{1+\frac{6\times37.75}{1500}}-\sqrt{1+\frac{2\times37.75}{1500}}\right)=36.0\ \text{meV}.$$

In this model the crossing moves up by about 1 T. The shift vanishes as $E_g\to\infty$, which is the parabolic limit.

### (d) Coupling to the phonon

**Strength of the coupling.** Write the interaction as $\sum_{\mathbf q}(M_{\mathbf q}a_{\mathbf q}\exp(i\mathbf q\cdot\mathbf r)+\text{h.c.})$, where $a_{\mathbf q}$ removes a phonon and every phonon has energy $E_{\rm LO}$. For fixed charges, each mode has the energy $E_{\rm LO}a^\dagger a+Fa+F^*a^\dagger$. Completing the square shows that its minimum is lowered by $|F|^2/E_{\rm LO}$. For two electrons a distance $\mathbf r$ apart, the part that depends on $\mathbf r$ is

$$-\sum_{\mathbf q}\frac{2|M_{\mathbf q}|^2}{E_{\rm LO}}\cos(\mathbf q\cdot\mathbf r).$$

This must be the lattice contribution to static screening, namely the statically screened repulsion minus the repulsion screened by $\epsilon_\infty$ alone:

$$-\frac{e^2\Delta}{4\pi\epsilon_0r},\qquad \Delta=\frac1{\epsilon_\infty}-\frac1{\epsilon_s}=0.01422 .$$

The Fourier transform of $1/(4\pi r)$ is $1/q^2$. In a crystal of volume $V$ this gives

$$|M_{\mathbf q}|^2=\frac{e^2\Delta E_{\rm LO}}{2\epsilon_0Vq^2}=\frac{4\pi\alpha E_{\rm LO}^2r_p}{Vq^2},$$

$$r_p=\sqrt{\frac{\hbar^2}{2mE_{\rm LO}}}=3.97\ \text{nm},\qquad \alpha=\frac{e^2\Delta}{8\pi\epsilon_0r_pE_{\rm LO}} .$$

With $e^2/4\pi\epsilon_0=1440$ meV nm, the Fröhlich coupling constant is $\alpha=1440\times0.01422/(2\times3.97\times36)=0.0716$. The coupling is weak.

**Landau overlap.** At the crossing, level 1 without a phonon has the same energy as level 0 with one phonon. Emission of a phonon involves the matrix element of $\exp(-i\mathbf q\cdot\mathbf r)$ between these levels. The system is symmetric under rotation about the field, so take the in-plane part $q_\perp$ along $x$. Let $\xi=x-x_0$ and $l^2=\hbar/(eB)$. The oscillator states satisfy $\varphi_1=(\sqrt2\,\xi/l)\varphi_0$, and $|\varphi_0|^2$ is a Gaussian whose Fourier transform is $\exp(-q_\perp^2l^2/4)$. Apart from a phase,

$$\langle0|\exp(-iq_\perp\xi)|1\rangle=\frac{\sqrt2}{l}\,i\frac{d}{dq_\perp}\exp\!\left(-\frac{q_\perp^2l^2}{4}\right)=-\frac{iq_\perp l}{\sqrt2}\exp\!\left(-\frac{q_\perp^2l^2}{4}\right).$$

Its squared modulus is $u\exp(-u)$, with $u=q_\perp^2l^2/2$.

**Energy of the mixed state.** Start with $p_z=0$. Emission leaves the electron with momentum $-\hbar q_z$ along the field. Keep only the states $|1;\text{no phonon}\rangle$, with amplitude $C$, and $|0;\mathbf q\rangle$, with amplitudes $D_{\mathbf q}$. If $W$ is the energy measured from the crossing and $g_{\mathbf q}$ the coupling between these states, then

$$WC=\sum_{\mathbf q}g_{\mathbf q}^*D_{\mathbf q},\qquad \left(W-\frac{\hbar^2q_z^2}{2m}\right)D_{\mathbf q}=g_{\mathbf q}C .$$

Eliminate $D_{\mathbf q}$ and seek a state below the crossing, $W=-\delta E_{\rm LO}$ with $\delta>0$:

$$\delta E_{\rm LO}=\sum_{\mathbf q}\frac{|M_{\mathbf q}|^2u\exp(-u)}{\delta E_{\rm LO}+\hbar^2q_z^2/2m}.$$

At the crossing $\hbar\omega_c=E_{\rm LO}$, so $l^2=\hbar/(m\omega_c)=\hbar^2/(mE_{\rm LO})=2r_p^2$, which gives $l=5.62$ nm. Hence $u=(q_\perp r_p)^2$. Put $\kappa=q_zr_p$. Then $q^2r_p^2=u+\kappa^2$ and $\hbar^2q_z^2/2m=E_{\rm LO}\kappa^2$. The sum becomes $V/(2\pi)^3$ times an integral over $\mathbf q$, with $d^3q=\pi\,du\,d\kappa/r_p^3$. Collecting the factors gives

$$\delta=\frac{\alpha}{2\pi}\int_0^\infty du\int_{-\infty}^{\infty}d\kappa\,\frac{u\exp(-u)}{(u+\kappa^2)(\delta+\kappa^2)} .$$

For the inner integral use partial fractions and $\int_{-\infty}^{\infty} d\kappa/(a+\kappa^2)=\pi/\sqrt a$:

$$\int_{-\infty}^{\infty}\frac{d\kappa}{(u+\kappa^2)(\delta+\kappa^2)}=\frac{\pi}{u-\delta}\left(\frac1{\sqrt\delta}-\frac1{\sqrt u}\right)=\frac{\pi}{\sqrt{u\delta}\,(\sqrt u+\sqrt\delta)} .$$

The result is

$$\delta=\frac{\alpha}{2\sqrt\delta}\int_0^\infty\frac{\sqrt u\,\exp(-u)}{\sqrt u+\sqrt\delta}\,du .$$

The right side falls as $\delta$ grows while the left side rises, so there is one solution. For very weak coupling $\delta$ is small, the integral tends to 1, and $\delta\to(\alpha/2)^{2/3}$. This power is not a whole number because the nearly degenerate states with small $q_z$ make the ordinary second-order sum diverge at $\delta=0$.

For $\alpha=0.0716$ the weak-coupling limit would give 0.109. The full equation gives $\delta=0.0861$, where the integral is 0.706. The lower state therefore lies

$$0.0861\times36\ \text{meV}=3.1\ \text{meV}$$

below the crossing. This is an estimate for a parabolic band with one resonant channel. It omits other Landau levels in the one-phonon states, states with more phonons, and the phonon shift of level 0. That last shift is not small: even without a magnetic field, weak coupling lowers the band edge by $\alpha E_{\rm LO}=2.6$ meV. At the crossing field the second-order shift of level 0 is 2.8 meV, and the omitted Landau levels lower level 1 by about 2.2 meV. These two shifts alone do not cancel, because the mixed state is only partly level 1: with them the transition from level 0 is lowered by only 1.8 meV. The one-phonon states, however, are also lowered, through states with two phonons. If they are given the same shift as level 0, the corrections largely cancel and the transition is lowered by about 2.8 meV, close to the 3.1 meV found above.

### (e) Can the shifts be resolved?

**Scattering.** From $\mu=e\tau/m$, the given mobility corresponds to $\tau=3.81$ ps. If the rotating velocity decays as $\exp(-t/\tau)$, its response at a detuning $\Omega$ from $\omega_c$ is

$$\operatorname{Re}\int_0^\infty\exp(i\Omega t-t/\tau)\,dt=\frac{\tau}{1+\Omega^2\tau^2}.$$

This falls to half its peak at $\Omega=1/\tau$, so the half-width in energy is $\hbar/\tau=0.17$ meV. Equivalently, $\omega_c\tau=\mu B=10\times20.8=208$, with $\mu$ in m²/Vs. The width is much smaller than the 3.1 meV shift from the coupling and the 1.6 meV reduction of the spacing found in (c). This assumes that the zero-field scattering time still applies near 21 T.

**Temperature.** At 77 K, $k_BT=6.64$ meV. At equal $p_z$ the population of level 1 relative to level 0 is $\exp(-36/6.64)=0.0044$, so absorption starts mainly from level 0.

Thermal motion along the field must also be checked. Its energy $\varepsilon=p_z^2/2m$ has the mean value $k_BT/2=3.3$ meV. In the two-band model a third valence amplitude $\chi_z$ adds $\varepsilon$ to $(n+\frac12)\hbar\omega_c$. The expansion in (c) then gives a further reduction of the spacing by $2\hbar\omega_c\varepsilon/E_g$, about 0.16 meV for the mean $\varepsilon$. This is small beside 1.6 meV.

For the phonon coupling, let $\delta E_{\rm LO}$ now be the lowering of the transition energy at fixed $p_z$. Emission changes the electron's energy along the field by $\hbar^2q_z^2/2m-p_z\hbar q_z/m$, so the denominators in (d) become $a-b$, with $a=\delta E_{\rm LO}+\hbar^2q_z^2/2m$ and $b=p_z\hbar q_z/m$. For a state below all the one-phonon states, $a>|b|$. Pairing $q_z$ with $-q_z$ gives

$$\frac1{a-b}+\frac1{a+b}=\frac{2a}{a^2-b^2}\ge\frac2a .$$

The sum is therefore larger than at $p_z=0$, and so is the solution $\delta$. The smallest value of $\hbar^2q_z^2/2m-p_z\hbar q_z/m$ is $-\varepsilon$, so $\delta E_{\rm LO}$ must also exceed $\varepsilon$. Thermal motion thus moves the lowest state further down, by an energy that can be comparable with the shift itself. This does not move the whole absorption line. As $\varepsilon$ grows, the lowest state approaches the bottom of the one-phonon states and contains less and less of level 1, the part that can be reached from level 0 by absorbing light. The remaining absorption is spread over the one-phonon states, on both sides of the crossing energy.

**Filling.** The zero-field Fermi energy is $\hbar^2(3\pi^2n_e)^{2/3}/2m=0.54$ meV, where $n_e$ is the electron density. It is well below $k_BT$. In the field the electrons sit in level 0, which offers $1/(2\pi l^2\lambda)=1.5\times10^{17}$ cm⁻³ thermally accessible states per spin, with $\lambda=\sqrt{2\pi\hbar^2/(mk_BT)}=33$ nm. The occupation at $p_z=0$ is then about 0.003, so the electron gas is dilute and filling does not block the transition.

Scattering and filling do not hide the shifts under these conditions. Temperature changes the nonparabolic reduction only slightly, but it spreads part of the absorption over several meV. Near the crossing both effects act on the same line, so its position does not give either shift separately. A further obstacle lies outside this list. The transverse optical phonon has the energy $E_{\rm LO}\sqrt{\epsilon_\infty/\epsilon_s}=33.1$ meV, and between this energy and $E_{\rm LO}$ the lattice itself reflects most of the light. The spacing of 34.4 meV lies inside this band and a line near $36-3.1=32.9$ meV lies just below its lower edge; for a phonon damping of about 0.25 meV, light penetrates only about 1 µm at either energy. In a bulk sample the line is therefore hidden close to the crossing, and it can be followed only outside this band or in a very thin layer.

### The model and real GaAs

The mass, phonon energy, gap and dielectric constants are rough typical values for GaAs, and the mobility is meant for fairly pure material at 77 K. At room temperature a rough mobility of 8000 cm²/Vs would raise the half-width to about 2 meV, comparable with the shifts. Real GaAs breaks two assumptions behind the 20.8 T result. Nonparabolicity moves the crossing by about 1 T in the two-band model, and polar coupling replaces the simple crossing by mixed states, with a shift of about 3 meV in the one-channel estimate. These corrections were calculated separately and should not simply be added. The figure of 21 T locates the region of resonance; it does not predict an absorption line at 36 meV in that field. The main computed values are listed in the numerical output.

## Table of computed values

```
Mass ratio m/m_e: 0.067
Phonon energy: 36.0 meV
Cyclotron energy per tesla: 1.7279 meV/T
Cyclotron energy at 10 T: 17.28 meV
Cyclotron energy at 20 T: 34.56 meV
Cyclotron energy at 21 T: 36.29 meV
Cyclotron energy at 25 T: 43.20 meV
Crossing field, formula: 20.835 T
Crossing field, grid diagonalization: 20.835 T
Field change per meV of phonon energy: 0.579 T/meV
Magnetic length at crossing: 5.62 nm
Band gap used: 1.50 eV
Nonparabolic spacing at parabolic crossing: 34.40 meV
First-order nonparabolic spacing: 34.27 meV
Nonparabolic crossing field: 21.85 T
Nonparabolic field shift: 1.02 T
High-frequency dielectric constant: 10.9
Static dielectric constant: 12.9
Froehlich coupling alpha: 0.0716
Polaron length r_p: 3.97 nm
Resonant shift delta, equation: 0.0861 (unit E_LO)
Resonant shift, diagonalization: 0.0861 (unit E_LO)
Resonant downward shift: 3.10 meV
Mobility used: 100000 cm2/Vs
Scattering time: 3.81 ps
omega_c tau at crossing: 208 (no unit)
Scattering half-width: 0.173 meV
Temperature: 77 K
Thermal energy: 6.64 meV
Level 1 to level 0 population ratio: 0.00440
Electron density: 1.0e+15 cm^-3
Zero-field Fermi energy: 0.544 meV
```
